# Dark fringes of a resonant 6π standing-wave pulse: a program that tests the result

```python
"""Zeros of resonant two-level excitation in a standing-wave pulse.
Result under test: for local pulse area theta = 6 pi cos(u), u = k x,
P = sin^2(theta/2) vanishes at cos(u) = n/3, n = -3..3: twelve unequally
spaced zeros per field period (u: 0 to 2 pi), six per pattern period (pi).
P: excited population; k = 2 pi/wavelength; area = time integral of the
Rabi frequency. The reference side integrates the equations of motion.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

PI = np.pi
PEAK_AREA = 6 * PI


def smooth_shape(s):
    return 2 * np.sin(PI * s) ** 2


def skew_shape(s):
    return 12 * s**2 * (1 - s)


def excited_population(area, shape=smooth_shape, steps=1000):
    """Runge-Kutta solution of the two-level Schroedinger equation."""
    area = np.asarray(area, dtype=float)
    state = np.zeros((2,) + area.shape, dtype=complex)
    state[0] = 1
    h = 1 / steps

    def rate(s, c):
        return -0.5j * area * shape(s) * c[::-1]

    for j in range(steps):
        s = j * h
        k1 = rate(s, state)
        k2 = rate(s + h / 2, state + h * k1 / 2)
        k3 = rate(s + h / 2, state + h * k2 / 2)
        k4 = rate(s + h, state + h * k3)
        state = state + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return np.abs(state[1]) ** 2


def find_extrema(peak_area, sign=1):
    """Minima (sign=1) or maxima (sign=-1) over one full field period."""
    count = 1439
    u = -0.3 + 2 * PI * np.arange(count) / count
    y = sign * excited_population(peak_area * np.cos(u))
    chosen = (y < np.roll(y, 1)) & (y <= np.roll(y, -1))
    centres = u[chosen]
    width = 2 * PI / count
    for _ in range(5):
        trial = centres[:, None] + width * np.linspace(-1, 1, 41)
        y = sign * excited_population(peak_area * np.cos(trial))
        best = np.argmin(y, axis=1)
        rows = np.arange(len(centres))
        centres, values = trial[rows, best], sign * y[rows, best]
        width /= 10
    return centres, values


# Population law for two pulse shapes
sample = np.linspace(0, 2 * PI, 101)
law = np.sin(PEAK_AREA * np.cos(sample) / 2) ** 2
for shape in (smooth_shape, skew_shape):
    numeric = excited_population(PEAK_AREA * np.cos(sample), shape)
    assert np.max(np.abs(numeric - law)) < 1e-6

# Complete search for dark and bright fringes
half_zeros = np.array([0, np.arccos(2/3), np.arccos(1/3), PI/2,
                       PI - np.arccos(1/3), PI - np.arccos(2/3)])
all_zeros = np.concatenate([half_zeros, half_zeros + PI])
found, values = find_extrema(PEAK_AREA)
assert len(found) == 12 and np.max(values) < 1e-10
error = np.abs(found - all_zeros)
double = np.isclose(np.sin(all_zeros), 0, atol=1e-12)
assert np.max(error[~double]) < 1e-6
assert np.max(error[double]) < 1e-3  # flat quartic minimum
half_bright = np.arccos(np.array([5, 3, 1, -1, -3, -5]) / 6)
bright, bright_values = find_extrema(PEAK_AREA, -1)
all_bright = np.concatenate([half_bright, half_bright + PI])
assert len(bright) == 12 and np.min(bright_values) > 1 - 1e-6
assert np.max(np.abs(bright - all_bright)) < 1e-5

# Unequal gaps, measured on the numerically found zeros
found_gaps = np.diff(np.append(found[:6], found[6]))
assert found_gaps[3] < found_gaps[4] - 0.01
assert found_gaps[4] < found_gaps[5] - 0.01
assert np.max(found_gaps) < PI
gaps = np.diff(np.append(half_zeros, PI))

# Weak exposure: only the two field nodes are dark
weak, weak_values = find_extrema(0.2 * PI)
assert len(weak) == 2 and np.max(weak_values) < 1e-10
assert np.allclose(weak, [PI/2, 3*PI/2], atol=1e-6)

# Local powers and half-level widths
h = 0.01
for zero in half_zeros[1:]:
    pair = excited_population(PEAK_AREA * np.cos(zero + np.array([-h, h])))
    assert abs(pair.mean() / (3*PI*np.sin(zero)*h)**2 - 1) < 0.01
h = 0.05
flat = float(excited_population(PEAK_AREA * np.cos(h)))
assert abs(flat / (9 * PI**2 / 4 * h**4) - 1) < 0.01
wide = 2 * np.arccos(11 / 12)
narrow = 2 * np.arcsin(1 / 12)
edges = np.array([wide / 2, PI / 2 + narrow / 2])
assert np.allclose(excited_population(PEAK_AREA*np.cos(edges)), 0.5,
                   atol=1e-6)

# One-percent area errors and unequal beam amplitudes
high, high_values = find_extrema(1.01 * PEAK_AREA)
low, low_values = find_extrema(0.99 * PEAK_AREA)
split = np.arccos(1 / 1.01)
assert len(high) == 14 and np.max(high_values) < 1e-10
assert np.min(np.abs(high - split)) < 1e-5
assert len(low) == 12 and np.sum(low_values > 1e-3) == 2
area_fill = np.max(low_values)
shift_two = np.arccos(2 / 3 / 1.01) - np.arccos(2 / 3)
assert np.min(np.abs(high - half_zeros[1] - shift_two)) < 1e-6
beam_a, beam_b = 0.505, 0.495
node_field = abs(beam_a * np.exp(1j*PI/2) + beam_b * np.exp(-1j*PI/2))
node_fill = float(excited_population(PEAK_AREA * node_field))
assert abs(node_fill - np.sin(3 * PI * 0.01)**2) < 1e-6

# Rough typical inputs for cold rubidium on its D2 line
wavelength = 780e-9
next_wavelength = 776e-9
lifetime = 26e-9
duration = 200e-12
temperature = 100e-6
mass = 87 * const.atomic_mass
wave_number = 2 * PI / wavelength
to_nm = 1e9 / wave_number
peak_rabi = 2 * PEAK_AREA / duration


def damped_population(area, coherence_time=np.inf):
    decay = duration / lifetime
    dephasing = duration / coherence_time

    def rate(s, bloch):
        v, w = bloch
        drive = area * smooth_shape(s)
        return [drive*w - (decay/2 + dephasing)*v,
                -drive*v - decay*(1 + w)]

    result = solve_ivp(rate, (0, 1), [0, -1], rtol=1e-9, atol=1e-11,
                       max_step=0.01)
    return (1 + result.y[1, -1]) / 2


def ladder_population(area, coupling_ratio):
    """All population outside the ground state of a three-level ladder."""
    steps = 4000
    s = (np.arange(steps) + 0.5) / steps
    drive = area * smooth_shape(s) / 2
    offset = 2*PI*const.c*(1/next_wavelength - 1/wavelength)*duration
    ham = np.zeros((steps, 3, 3))
    ham[:, 0, 1] = ham[:, 1, 0] = drive
    ham[:, 1, 2] = ham[:, 2, 1] = coupling_ratio * drive
    ham[:, 2, 2] = offset
    energy, vectors = np.linalg.eigh(ham)
    state = np.array([1, 0, 0], dtype=complex)
    for e, v in zip(energy, vectors):
        state = v @ (np.exp(-1j * e / steps) * (v.T @ state))
    return 1 - abs(state[0])**2


assert abs(ladder_population(2.0, 0) - np.sin(1.0)**2) < 1e-6
zero_areas = 2 * PI * np.array([1, 2, 3])
decay_fill = np.array([damped_population(a) for a in zero_areas])
ladder_fill = np.array([ladder_population(a, 1) for a in zero_areas])
dephased_fill = damped_population(PEAK_AREA, 100e-12)
assert np.max(ladder_fill) < np.max(decay_fill) < area_fill
assert dephased_fill > 0.1

thermal_speed = np.sqrt(const.k * temperature / mass)
kick_speed = 3 * PI * const.hbar * wave_number / mass
doppler_phase = wave_number * thermal_speed * duration
optical_frequency = 2 * PI * const.c / wavelength
counter_phase = peak_rabi**2/(4*optical_frequency) * 3*duration/8
pulse_motion = (thermal_speed + kick_speed) * duration * 1e9
assert pulse_motion < 0.01 * np.min(gaps) * to_nm
assert max(doppler_phase, counter_phase) < 0.01

print(f"Zeros found per field period: {len(found)}")
print(f"Zeros per excitation-pattern period: {len(half_zeros)}")
print(f"Zeros per field period, weak pulse of area 0.2 pi: {len(weak)}")
print(f"Wavelength (rough input): {wavelength*1e9:.0f} nm")
print(f"Pattern period: {wavelength*5e8:.1f} nm")
for i, zero in enumerate(half_zeros):
    print(f"Zero {i+1}: kx = {np.degrees(zero):.2f} deg, "
          f"x = {zero*to_nm:.2f} nm")
for i, gap in enumerate(gaps):
    print(f"Gap {i+1}: {np.degrees(gap):.2f} deg, {gap*to_nm:.2f} nm")
print(f"Equal gap would be: {30:.0f} deg, {wavelength*1e9/12:.2f} nm")
print("Bright fringes x (nm): "
      + ", ".join(f"{x*to_nm:.2f}" for x in half_bright))
print(f"Dark width at P=1/2, antinode: {wide*to_nm:.2f} nm")
print(f"Dark width at P=1/2, node: {narrow*to_nm:.2f} nm")
print(f"Pulse total duration: {duration*1e12:.0f} ps")
print(f"Peak Rabi frequency at antinode: {peak_rabi:.3e} rad/s")
print(f"Upper-state lifetime (rough input): {lifetime*1e9:.0f} ns")
print(f"Next-step wavelength (rough input): {next_wavelength*1e9:.0f} nm")
print(f"Temperature (rough input): {temperature*1e6:.0f} microkelvin")
for n, damped, ladder in zip((1, 2, 3), decay_fill, ladder_fill):
    print(f"Zero |n|={n}: P with decay {damped:.5f}, "
          f"with next level {ladder:.1e}")
print(f"Antinode P, coherence time 100 ps: {dephased_fill:.3f}")
print(f"Antinode P, area 1 percent low: {area_fill:.5f}")
print(f"Antinode zero split, area 1 percent high: +/-{split*to_nm:.2f} nm")
print(f"Shift of zero 2, area 1 percent high: {shift_two*to_nm:.2f} nm")
print(f"Node P, beam amplitudes 0.505 and 0.495: {node_fill:.5f}")
print(f"Doppler phase over pulse: {doppler_phase:.1e} rad")
print(f"Counter-rotating phase estimate: {counter_phase:.1e} rad")
print(f"Thermal speed, one axis: {thermal_speed:.3f} m/s")
print(f"Largest optical kick speed: {kick_speed:.3f} m/s")
print(f"Thermal plus kick motion in pulse: {pulse_motion:.3f} nm")
print(f"Thermal motion in lifetime: {thermal_speed*lifetime*1e9:.2f} nm")
print(f"Kick motion in lifetime: {kick_speed*lifetime*1e9:.2f} nm")
print("PASS")
```

Running it gives:

```
Zeros found per field period: 12
Zeros per excitation-pattern period: 6
Zeros per field period, weak pulse of area 0.2 pi: 2
Wavelength (rough input): 780 nm
Pattern period: 390.0 nm
Zero 1: kx = 0.00 deg, x = 0.00 nm
Zero 2: kx = 48.19 deg, x = 104.41 nm
Zero 3: kx = 70.53 deg, x = 152.81 nm
Zero 4: kx = 90.00 deg, x = 195.00 nm
Zero 5: kx = 109.47 deg, x = 237.19 nm
Zero 6: kx = 131.81 deg, x = 285.59 nm
Gap 1: 48.19 deg, 104.41 nm
Gap 2: 22.34 deg, 48.40 nm
Gap 3: 19.47 deg, 42.19 nm
Gap 4: 19.47 deg, 42.19 nm
Gap 5: 22.34 deg, 48.40 nm
Gap 6: 48.19 deg, 104.41 nm
Equal gap would be: 30 deg, 65.00 nm
Bright fringes x (nm): 72.71, 130.00, 174.21, 215.79, 260.00, 317.29
Dark width at P=1/2, antinode: 102.08 nm
Dark width at P=1/2, node: 20.71 nm
Pulse total duration: 200 ps
Peak Rabi frequency at antinode: 1.885e+11 rad/s
Upper-state lifetime (rough input): 26 ns
Next-step wavelength (rough input): 776 nm
Temperature (rough input): 100 microkelvin
Zero |n|=1: P with decay 0.00153, with next level 1.8e-11
Zero |n|=2: P with decay 0.00179, with next level 1.3e-09
Zero |n|=3: P with decay 0.00193, with next level 1.6e-08
Antinode P, coherence time 100 ps: 0.266
Antinode P, area 1 percent low: 0.00886
Antinode zero split, area 1 percent high: +/-17.48 nm
Shift of zero 2, area 1 percent high: 1.10 nm
Node P, beam amplitudes 0.505 and 0.495: 0.00886
Doppler phase over pulse: 1.6e-04 rad
Counter-rotating phase estimate: 2.8e-04 rad
Thermal speed, one axis: 0.098 m/s
Largest optical kick speed: 0.055 m/s
Thermal plus kick motion in pulse: 0.031 nm
Thermal motion in lifetime: 2.54 nm
Kick motion in lifetime: 1.44 nm
PASS
```
